# Total Interface-State Capacitance from the Area of the Conductance Loss Curve

**Dimensions and scaling**

The parallel conductance per area $G_p$ of a MOS capacitor, divided by the angular frequency $\omega$, has the dimension of a capacitance per area. Suppose that interface states contribute a static capacitance $C_{it}$ and relax with one characteristic time $\tau$. Their loss must then have the form

$$\frac{G_p}{\omega}=C_{it}\,g(\omega\tau),\tag{1}$$

with $g$ dimensionless. A rule that recovers $C_{it}$ without knowledge of $\tau$ must weight frequencies in a way that does not change when $\omega$ is rescaled. Among integrals linear in the loss, the measure with this property is $d\omega/\omega=d\ln\omega$, since a change of $\tau$ then merely shifts the curve along the axis. The answer must therefore read

$$C_{it}=K\int_0^\infty\frac{G_p}{\omega}\,d\ln\omega ,\tag{2}$$

where $K$ is a pure number. Scaling alone would allow $K$ to depend on the shape of $g$. Causality makes it the same for all shapes, $K=2/\pi$.

**What is measured and what is assumed**

Take n-type silicon in depletion and the time factor $e^{+j\omega t}$. The terminals show an admittance per area $Y_m$. Removing the series resistance $R_s$ and the oxide capacitance $C_{ox}$ leaves the semiconductor and its interface states:

$$\frac1{Y_p}=\frac1{Y_m}-R_s-\frac1{j\omega C_{ox}},\qquad Y_p=G_p+j\omega C_p .\tag{3}$$

Dividing by $j\omega$ defines a complex capacitance,

$$C(\omega)=\frac{Y_p}{j\omega}=C_p(\omega)-jL(\omega),\qquad L(\omega)\equiv\frac{G_p}{\omega}.\tag{4}$$

Three assumptions enter. The charge responds linearly to the surface potential. It responds after the cause, not before. No direct current flows. Majority carriers follow the signal at once and give the depletion capacitance $C_D$; the states follow with a delay described by a real kernel $\chi(t)$:

$$C(\omega)=C_D+\Delta(\omega),\qquad \Delta(\omega)=\int_0^\infty\chi(t)\,e^{-j\omega t}\,dt .\tag{5}$$

The lower limit of the integral expresses causality. I take $\chi$ and $t\chi$ to be integrable. The symbol $C_p(\infty)$ means the plateau $C_D$, at frequencies where the states are frozen but majority carriers still follow. The quantity sought is the step

$$C_{it}=C_p(0)-C_p(\infty)=\Delta(0).\tag{6}$$

**The Kramers-Kronig relation**

For complex frequency $z=y-j\eta$ with $\eta>0$, the exponential in (5) has magnitude $e^{-\eta t}$. Hence $\Delta(z)$ is analytic in the lower half plane, and it vanishes as $|z|\to\infty$ there. Integrate $\Delta(z)/(z-\omega)$ along the real axis from left to right, passing below the point $\omega$ on a small semicircle, and close the path by a large semicircle in the lower half plane. The pole lies outside the path, so the total is zero. The large semicircle contributes nothing because $\Delta\to0$. On the small one, $z-\omega=\epsilon e^{j\theta}$ with $\theta$ running from $\pi$ to $2\pi$, so $dz/(z-\omega)=j\,d\theta$ and the contribution is $j\pi\Delta(\omega)$. Therefore

$$P\!\!\int_{-\infty}^{\infty}\frac{\Delta(y)}{y-\omega}\,dy=-j\pi\Delta(\omega)
\;\Rightarrow\;
\Delta(\omega)=\frac{j}{\pi}P\!\!\int_{-\infty}^{\infty}\frac{\Delta(y)}{y-\omega}\,dy ,\tag{7}$$

where $P$ denotes the principal value. Insert $\Delta=(C_p-C_D)-jL$. Since $j(-jL)=L$, the real part is

$$C_p(\omega)-C_D=\frac1\pi P\!\!\int_{-\infty}^{\infty}\frac{L(y)}{y-\omega}\,dy .\tag{8}$$

From (5), $L(y)=\int_0^\infty\chi(t)\sin(yt)\,dt$, which is odd in $y$. Replacing $y$ by $-y$ on the negative half axis turns $L(y)/(y-\omega)$ into $L(y)/(y+\omega)$. The two halves combine through

$$\frac1{y-\omega}+\frac1{y+\omega}=\frac{2y}{y^2-\omega^2},$$

and with $yL(y)=G_p(y)$,

$$C_p(\omega)-C_D=\frac2\pi P\!\!\int_0^\infty\frac{G_p(y)}{y^2-\omega^2}\,dy .\tag{9}$$

The argument holds for every real $\omega$, including zero. At small $y$, $\sin(yt)\approx yt$ gives $L\propto y$ and $G_p\propto y^2$, so the integrand is finite at the origin. Setting $\omega=0$ and writing $G_p/y^2=L/y$,

$$\boxed{C_{it}=\frac2\pi\int_0^\infty\frac{G_p}{\omega}\,\frac{d\omega}{\omega}=\frac2\pi\int_{-\infty}^{\infty}\frac{G_p}{\omega}\,d\ln\omega}\tag{10}$$

On a decade axis, $d\ln\omega=\ln10\;d\log_{10}\omega$, and the prefactor becomes $(2/\pi)\ln10=1.466$. Using $f=\omega/2\pi$ on the axis changes nothing, because $d\ln f=d\ln\omega$; the ordinate must remain $G_p/\omega$.

The same result follows in the time domain. Integrating the sine form of $L$ over $d\omega/\omega$ and exchanging the integrals,

$$\int_0^\infty\frac{L}{\omega}\,d\omega=\int_0^\infty\!\chi(t)\left[\int_0^\infty\frac{\sin\omega t}{\omega}\,d\omega\right]dt=\frac\pi2\int_0^\infty\!\chi(t)\,dt=\frac\pi2C_{it}.\tag{11}$$

The bracket equals $\pi/2$ for every $t>0$: fast and slow parts of the response enter with equal weight.

**Which capacitance the integral counts**

Consider $N_t$ states per area at one energy, with occupancy $f$, capture coefficient $c_n$ and surface electron density $n_s$. Emission is written with a constant $n_1$, because the level moves with the band edge:

$$\frac{df}{dt}=c_n\left[n_s(1-f)-n_1f\right].\tag{12}$$

Equilibrium gives $n_1=n_s(1-f)/f$, hence $n_s+n_1=n_s/f$. A small change $\delta v$ of surface potential changes $n_s$ by $n_sq\,\delta v/kT$. Linearizing (12),

$$j\omega\,\delta f=c_nn_s(1-f)\frac{q\,\delta v}{kT}-\frac{c_nn_s}{f}\,\delta f .$$

Multiply by $\tau f$, where $\tau=1/(c_nn_s)$, and collect $\delta f$. The capacitance is the electron charge drawn into the states per volt, $qN_t\,\delta f/\delta v$:

$$\Delta(\omega)=\frac{q^2N_t}{kT}\,\frac{f(1-f)}{1+j\omega\tau f}.\tag{13}$$

For states spread over energy $E$, replace $N_t$ by $D(E)\,dE$ and integrate. At $\omega=0$,

$$C_{it}=q^2\int D(E)\,\frac{f(1-f)}{kT}\,dE ,\tag{14}$$

which contains no capture coefficient. The weight $f(1-f)/kT$ has unit area and a width of a few $kT$ around the Fermi level. "Total" thus means all states that exchange charge with the majority band at this bias, not all states in the gap. If $D$ is flat over this width, $C_{it}=q^2D$; with the density $D_{it}$ quoted per eV this reads $C_{it}=qD_{it}$.

A strongly uneven case shows the difference. Let the density be $10^{11}$ cm$^{-2}$eV$^{-1}$ times $1+3\exp[-((E-0.03)/0.04)^2]$, with $E$ in eV from the Fermi level, and let $\tau$ vary as $\exp(E/0.1)$. The change of equilibrium trapped charge per volt is 37.96 nF/cm², and the integral of the loss spectrum gives the same value. Divided by $q$ it is $2.37\times10^{11}$ cm$^{-2}$eV$^{-1}$, while the density at the Fermi level is $2.71\times10^{11}$. The sum rule holds; reading it as a local density is what fails.

**Flat continuum and finite sweep**

For flat $D$ and constant $c_n$, use $dE=-kT\,df/[f(1-f)]$. With the band edges many $kT$ away, $f$ runs from 1 to 0, and (13) integrates to

$$\Delta=C_{it}\int_0^1\frac{df}{1+j\omega\tau f}=C_{it}\,\frac{\ln(1+jx)}{jx},\qquad x=\omega\tau .\tag{15}$$

Since $\ln(1+jx)=\tfrac12\ln(1+x^2)+j\arctan x$, the two parts are

$$C_p-C_D=C_{it}\frac{\arctan x}{x},\qquad \frac{G_p}{\omega}=C_{it}\frac{\ln(1+x^2)}{2x}.\tag{16}$$

Evaluating (9) numerically from this loss at $x=0.3$, 1 and 5 reproduces the arctangent form within $10^{-5}$ of $C_{it}$.

The peak of the loss lies at $x=1.980$ and has height $0.4024\,C_{it}$. This gives the single-peak estimate $D_{it}=2.485\,(G_p/\omega)_{max}/q$, which depends on the shape in (16).

The area up to a given $x$ follows by parts, with $-1/x$ as the integral of $1/x^2$:

$$\int\frac{\ln(1+x^2)}{2x^2}dx=-\frac{\ln(1+x^2)}{2x}+\int\frac{dx}{1+x^2}.$$

The boundary term vanishes at $x=0$. The fraction of the full area below $x$ is therefore

$$W(x)=\frac2\pi\left[\arctan x-\frac{\ln(1+x^2)}{2x}\right].\tag{17}$$

It tends to 1 at large $x$, in agreement with (10). Its limits size the loss from a finite sweep:

$$W\approx\frac{x}{\pi}\;(x\ll1),\qquad 1-W\approx\frac2\pi\,\frac{1+\ln x}{x}\;(x\gg1).\tag{18}$$

At equal and large distances from $x=1$ on the logarithmic axis, where (18) applies, the part missed at high frequency is larger than the part missed at low frequency by the factor $2(1+\ln x)$, with $x$ the upper limit.

**Surface-potential fluctuations**

Fixed charge in the oxide makes the band bending vary laterally. Let it be Gaussian with standard deviation $\sigma$. Since $\tau\propto1/n_s$, $\ln\tau$ is then Gaussian with standard deviation $s=q\sigma/kT$. If all regions share the same small-signal surface potential, their admittances add by area. Each region contributes a curve shifted along $\ln\omega$, and a shift leaves its area unchanged. The integral stays at $C_{it}$. The averaged peak falls below $0.4024\,C_{it}$, because the regions do not peak at the same frequency.

In the opposite limit each region is much wider than the depletion layer (about 160 nm in the example below) and has its own series oxide and depletion capacitance. Random fixed charge under a thin oxide varies on a shorter scale, so this picture is a limiting case rather than a description of such a device. For independent regions with capacitance $C_s$, averaging the terminal capacitance gives $C_m=\langle C_{ox}C_s/(C_{ox}+C_s)\rangle$, and removing the oxide gives

$$C=\frac{C_{ox}C_m}{C_{ox}-C_m},\qquad C_{ox}-C_m=\left\langle\frac{C_{ox}^2}{C_{ox}+C_s}\right\rangle .\tag{19}$$

In the lower half plane $j\omega$ has a positive real part, so by (15) every $C_s$ has one too. The average in (19) then cannot vanish, $C$ stays analytic, and the sum rule holds for the extracted step. That step need not equal the mean $C_{it}$.

**Worked example**

The parameters are rough typical values for Si/SiO₂ at 300 K, where $kT/q=25.85$ mV: a 10 nm oxide, donor density $N_D=10^{16}$ cm$^{-3}$, $D_{it}=10^{11}$ cm$^{-2}$eV$^{-1}$, band bending 0.22 V, $\sigma=40$ mV, capture cross section $10^{-15}$ cm² and thermal velocity $10^7$ cm/s. The sweep has 48 points from 20 Hz to 1 MHz, evenly spaced in $\ln\omega$. The example uses the common surface potential unless stated otherwise.

The capacitances are $C_{ox}=345.3$, $C_D=65.4$ and $C_{it}=qD_{it}=16.02$ nF/cm². With $n_s=2.014\times10^{12}$ cm$^{-3}$,

$$\tau=\frac1{10^{-15}\cdot10^7\cdot2.014\times10^{12}}\ \text{s}\approx49.6\ \mu\text{s},\qquad s=\frac{40}{25.85}=1.547 .$$

The sweep ends at $x_1=2\pi\cdot20\,\tau=0.00624$ and $x_2=2\pi\cdot10^6\,\tau=312$. Averaging (18) over the Gaussian spread $u$ of $\ln\tau$ uses $\langle e^{\pm u}\rangle=e^{s^2/2}=3.31$ and $\langle ue^{-u}\rangle=-s^2e^{s^2/2}$. The missing fractions are

$$\frac{x_1}{\pi}e^{s^2/2}\approx0.7\,\%,\qquad \frac{2}{\pi}\,\frac{1+\ln x_2-s^2}{x_2}\,e^{s^2/2}\approx2.9\,\% .\tag{20}$$

Averaging the full expression (17) gives 0.64 % and 2.94 %.

The sampled sweep yields 15.45 nF/cm², hence

$$D_{it}=\frac{15.45\times10^{-9}}{1.602\times10^{-19}}\approx9.64\times10^{10}\ \text{cm}^{-2}\text{eV}^{-1},$$

3.6 % below the input. Dividing by $1-0.0064-0.0294$ restores $1.00\times10^{11}$. This correction uses the known $\tau$ and $\sigma$ of the model; in a measurement they would have to be estimated from the curve.

The peak height is 4.374 nF/cm² at 7.5 kHz. Using the factor 2.485 without allowing for fluctuations gives $6.78\times10^{10}$ cm$^{-2}$eV$^{-1}$, an error of $-32$ % relative to the input. The area method needs no knowledge of $\sigma$ when the sweep covers nearly the whole loss; the peak method needs few points but the correct shape. Treating the regions as separate capacitors gives a full integral of 16.03 nF/cm², 0.03 % above $C_{it}$, so the common-potential assumption changes the full area little here.

**Where the result fails**

*Series resistance.* If $R_s$ is left in, a capacitance $C$ appears as

$$\frac{1}{R_s+1/(j\omega C)}=\frac{j\omega C}{1+j\omega R_sC}\approx j\omega C+\omega^2R_sC^2\tag{21}$$

for $\omega R_sC\ll1$. The false loss is $\omega R_sC^2$. A 500 µm wafer with a rough mobility of 1200 cm²/Vs has $R_s=0.026$ Ω cm². Integrating to the top of the sweep with $C=C_D$ adds $(2/\pi)\omega_2R_sC_D^2\approx0.44$ nF/cm²; the full calculation gives a rise of 3.0 % in the sweep result. This error nearly cancels the truncation loss here, which is an accident of the numbers.

Over all frequencies the effect is larger. The resistance produces a second loss peak at $\omega=1/(R_sC_D)$, which is a frequency $f=\omega/2\pi$ near 94 MHz, above which the apparent capacitance falls to zero. The step in (6) then runs from $C_D+C_{it}$ to zero, and the full integral is 81.4 nF/cm² instead of 16.0. The sum rule still holds, but the plateau has been lost as its upper reference.

*Leakage.* A constant conductance $G_0$ within $Y_p$ adds $G_0/\omega$ to the loss and $(2/\pi)G_0/\omega_1$ to an integral starting at $\omega_1$, which diverges as $\omega_1\to0$. If the leak lies across the terminals, differentiating (3) with $R_s$ removed gives $\delta Y_p=(Y_p/Y_m)^2\,\delta Y_m$. At low frequency the factor is $(1+81.4/345.3)^2=1.53$. For a trial value of $10^{-8}$ S/cm² the added term is

$$\frac2\pi\cdot\frac{10^{-8}}{2\pi\cdot20}\cdot1.53\ \text{F/cm}^2\approx0.08\ \text{nF/cm}^2,$$

or 0.5 % of the sweep integral. Starting ten times lower makes it ten times larger. This linear estimate requires $G_0\ll\omega C_{ox}$.

*Signal amplitude.* A 25 mV peak gate signal gives $25\cdot345.3/(345.3+81.4)\approx20$ mV at the surface, not small against 25.85 mV. Integrating (12) in time for a flat continuum without fluctuations, with a sinusoidal surface potential of this 20 mV amplitude imposed, at $x=1.98$, gives a fundamental loss 5.2 % below its small-signal value. This is the change at one frequency; the effect on the whole area was not calculated.

*Other carriers and tunnelling.* With $n_i=10^{10}$ cm$^{-3}$, the surface ratio of holes to electrons is $(n_i/n_s)^2=2.5\times10^{-5}$, and 0.03 % of the area has more holes than electrons. If the capture coefficients for holes and electrons are comparable, minority exchange is therefore a small correction at this bias, but not near inversion. The depletion charge alone gives an oxide field of 0.074 MV/cm; positive fixed charge at the interface adds about 0.05 MV/cm per $10^{11}$ cm$^{-2}$. For a few $10^{11}$ cm$^{-2}$ the drop across the oxide remains small against the barrier height. For a rectangular barrier of 3.1 eV and mass $0.5\,m_e$, the exponential factor in the tunnelling probability through 10 nm is $10^{-55.4}$, so ideal tunnelling is not a source of leakage here.

**Comparison with real interfaces**

A density of $10^{11}$ cm$^{-2}$eV$^{-1}$ is high for a well-annealed thermal oxide on silicon, where roughly $10^{10}$ is attainable. With the other settings held fixed, $C_{it}$ would then be 1.6 nF/cm², while the false loss from $R_s$ would remain near 0.44 nF/cm², because it depends mainly on $C_D$. An uncorrected resistance would then shift the result by nearly 30 %. Real devices also break the assumption of a uniform surface potential. In this model the variation moves the peak estimate by $-32$ % and changes the full area by about 0.03 % for this 10 nm oxide and bias (the shift grows as $C_{ox}$ falls), but it increases the part missed by the sweep used here. Traps inside the oxide can respond more slowly than the states treated here; a sweep starting at 20 Hz misses whatever part of their loss lies below it, and the integral then gives a lower bound on the extracted step (6), provided that the other errors have been removed. That step is not the capacitance of such traps themselves: they are not in parallel with $C_D$, and for traps a distance $d$ inside the oxide, removing the full $C_{ox}$ by (3) weights a small trap capacitance by about $(1+C_pd/\varepsilon_{ox})^2$, with $\varepsilon_{ox}$ the oxide permittivity. This factor exceeds one, so the integral does not bound their number from below. The numerical output below lists the values used.

## Computed values

```
Temperature 300 K, thermal voltage 25.85 mV
Oxide thickness 10 nm, donors 1.0e+16 cm^-3
Input D_it 1.00e+11 cm^-2 eV^-1
Band bending 0.22 V, fluctuation 40 mV rms
Fluctuation / thermal voltage 1.547
Capture cross section 1e-15 cm^2
Thermal velocity 1e+07 cm/s, n_i 1e+10 cm^-3
Relative permittivity Si 11.7, SiO2 3.9
Sweep 20 Hz to 1e+06 Hz, 48 points
Oxide capacitance 345.31 nF/cm^2
Depletion capacitance 65.37 nF/cm^2
Static C_it = q D_it 16.022 nF/cm^2
Surface electrons 2.014e+12 cm^-3, tau 49.64 us
Continuum peak at omega*tau 1.9803
Continuum peak height / C_it 0.4024
Peak-method factor, no fluctuation 2.4853
Prefactor for log10 frequency 1.4659
Full-range loss integral 16.022 nF/cm^2
Dense integral inside sweep 15.447 nF/cm^2
Area missed below sweep 0.64 %
Area missed above sweep 2.94 %
Sampled sweep integral 15.445 nF/cm^2
D_it from sampled sweep 9.640e+10 cm^-2 eV^-1
D_it after model tail correction 9.999e+10 cm^-2 eV^-1
Loss peak 4.374 nF/cm^2 at 7.52 kHz
D_it from peak, no fluctuation 6.784e+10 cm^-2 eV^-1
Peak-method error -32.2 %
Non-uniform D_it: static C 37.960 nF/cm^2
Non-uniform D_it: loss integral 37.960 nF/cm^2
Non-uniform D_it: average 2.369e+11 cm^-2 eV^-1
Non-uniform D_it: at Fermi level 2.709e+11 cm^-2 eV^-1
Separate patches: full integral 16.027 nF/cm^2
Separate patches: shift from C_it 0.03 %
Mobility 1200 cm^2/Vs, wafer 500 um
Substrate resistance 0.0260 ohm cm^2
Resistance left in: sweep change 2.96 %
Resistance left in: full integral 81.39 nF/cm^2
C_D + C_it 81.39 nF/cm^2
Trial leakage 1e-08 S/cm^2
Leakage: sweep change 0.50 %
Leakage error growth, start 10x lower 10.01 times
Gate ac amplitude 25 mV peak
Surface ac amplitude 20.23 mV peak
Finite amplitude: loss change at peak -5.21 %
Surface hole/electron ratio 2.46e-05
Area with more holes than electrons 0.030 %
Oxide field from depletion charge 0.074 MV/cm
Tunnel barrier 3.1 eV, mass 0.5 m_e
log10 of oxide tunnel probability -55.4
```
